# High-Energy Photoionization of an nl Subshell in a Central Field: a numerical check

```python
# High-energy photoionization of an nl orbital in a smooth central field with
# V -> -Z/r at the nucleus (nonrelativistic, dipole, independent electron).
# Result under test, per electron and averaged over m, in atomic units:
#   sigma -> (8 pi alpha/3) Z^2 A^2 B_l / ((2l+1) 2^(l+1/2)) * omega^(-l-7/2)
#   B_0 = 1,  B_l = 4^l (l!)^2 (l + 1 + 1/(4l)) for l >= 1
# P_nl = A r^(l+1) (1 + ...) is the bound radial function, k the momentum of
# the photoelectron, omega = k^2/2 - E_nl the photon energy.
# Continuum functions are normalized per unit energy.
import math
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import simpson
from scipy.linalg import eigh
from scipy.special import gammaln, lpmv, roots_genlaguerre, spherical_jn

mp.mp.dps = 50
ALPHA = constants.fine_structure
BOHR = constants.physical_constants["Bohr radius"][0]
BARN_PER_A0SQ = BOHR**2 / 1e-28
LETTER = "spdf"


def cross_section(l, omega, radial):
    """radial maps the final angular momentum to the length-form integral."""
    total = sum(max(l, lf) * value**2 for lf, value in radial.items())
    return 4 * math.pi**2 * ALPHA * omega * total / (3 * (2 * l + 1))


def asymptote(l, omega, charge, amplitude):
    b = 1.0
    if l > 0:
        b = 4**l * math.factorial(l)**2 * (l + 1 + 1 / (4 * l))
    front = 8 * math.pi * ALPHA / 3 * (charge * amplitude)**2 * b
    return front / ((2 * l + 1) * 2**(l + 0.5)) * omega**(-l - 3.5)


def final_momenta(l):
    return [l + 1] if l == 0 else [l - 1, l + 1]


# ---------- angular sum, by quadrature over cos(theta) ----------
nodes, weights = np.polynomial.legendre.leggauss(20)


def theta_function(l, m):
    norm = (2 * l + 1) / 2 * math.factorial(l - m) / math.factorial(l + m)
    return math.sqrt(norm) * lpmv(m, l, nodes)


for l in range(4):
    for lf in final_momenta(l):
        total = 0.0
        for m in range(-min(l, lf), min(l, lf) + 1):
            product = theta_function(l, abs(m)) * theta_function(lf, abs(m))
            total += np.sum(weights * nodes * product)**2
        assert abs(total - max(l, lf) / 3) < 1e-12

# ---------- hydrogen: length form with full Coulomb waves ----------


def hydrogen_coefficients(n, l):
    """P_nl = r^(l+1) exp(-r/n) sum_j c_j r^j, normalized to one."""
    c = [mp.mpf(1)]
    for j in range(n - l - 1):
        c.append(c[-1] * 2 * mp.mpf(j + l + 1 - n)
                 / (n * (j + 1) * (j + 2 * l + 2)))
    rate = mp.mpf(2) / n
    norm = mp.mpf(0)
    for i, ci in enumerate(c):
        for j, cj in enumerate(c):
            p = 2 * l + 2 + i + j
            norm += ci * cj * mp.factorial(p) / rate**(p + 1)
    return [x / mp.sqrt(norm) for x in c]


def hydrogen_dipole(n, l, lf, k, final_charge=1):
    """Integral of P_nl r P_(k,lf), term by term as Laplace transforms."""
    k = mp.mpf(k)
    s = mp.mpf(1) / n
    eta = -final_charge / k
    front = (mp.mpf(2)**lf * mp.exp(-mp.pi * eta / 2)
             * abs(mp.gamma(mp.mpc(lf + 1, eta))) / mp.factorial(2 * lf + 1))
    shifted = mp.mpc(s, k)
    z = mp.mpc(0, 2 * k) / shifted
    one_minus_z = mp.mpc(s, -k) / shifted
    a, c = mp.mpc(lf + 1, -eta), 2 * lf + 2
    total = mp.mpc(0)
    for j, coefficient in enumerate(hydrogen_coefficients(n, l)):
        power = l + lf + j + 3
        b = power + 1
        hyper = one_minus_z**(c - a - b) * mp.hyp2f1(c - a, c - b, c, z)
        total += coefficient * mp.factorial(power) / shifted**b * hyper
    assert abs(total.imag) < 1e-12 * abs(total.real)
    return float(mp.sqrt(2 / (mp.pi * k)) * front * k**(lf + 1) * total.real)


def hydrogen_sigma(n, l, k):
    omega = k**2 / 2 + 0.5 / n**2
    radial = {lf: hydrogen_dipole(n, l, lf, k) for lf in final_momenta(l)}
    return omega, cross_section(l, omega, radial), radial


# Direct quadrature with tabulated Coulomb functions for one amplitude.
# The range of 120 bohr leaves a tail far below the tolerance.
x, w = np.polynomial.legendre.leggauss(160)
half_range = 60.0
r = half_range * (x + 1)
coulomb = np.array([float(mp.coulombf(2, -1, mp.mpf(v))) for v in r])
p2p = float(hydrogen_coefficients(2, 1)[0]) * r**2 * np.exp(-r / 2)
direct = half_range * np.sum(w * p2p * r * coulomb) * math.sqrt(2 / math.pi)
assert abs(direct / hydrogen_dipole(2, 1, 2, 1.0) - 1) < 1e-8

# Absolute scale: all oscillator strength out of 1s must add up to one.
# The bound tail beyond n = 30 is approximate, so the fifth decimal of the
# bound part is not reliable.
ground = hydrogen_coefficients(1, 0)[0]
bound_strength = 0.0
last_n = 30
for n in range(2, last_n + 1):
    rate = 1 + mp.mpf(1) / n
    radial = sum(ground * c * mp.factorial(j + 4) / rate**(j + 5)
                 for j, c in enumerate(hydrogen_coefficients(n, 1)))
    strength = float(2 * radial**2 / 3) * 0.5 * (1 - 1 / n**2)
    bound_strength += strength
bound_strength += strength * last_n**3 / (2 * (last_n + 0.5)**2)
x, w = np.polynomial.legendre.leggauss(40)
continuum_strength = 0.0
for t, wt in zip((x + 1) / 2, w / 2):
    energy = t / (1 - t)
    sigma = hydrogen_sigma(1, 0, math.sqrt(2 * energy))[1]
    continuum_strength += wt * sigma / (1 - t)**2 / (2 * math.pi**2 * ALPHA)
assert abs(bound_strength + continuum_strength - 1) < 1e-4
print(f"1s oscillator strength: bound {bound_strength:.5f}, "
      f"continuum {continuum_strength:.5f}")

print("Hydrogen, Z = 1; ratio = computed sigma / asymptotic law")
print("orbital: ratio at k=10, 100, 1000; limit; exponent at k=1000")
for n, l in [(1, 0), (2, 0), (2, 1), (3, 1), (3, 2), (4, 3)]:
    amplitude = float(hydrogen_coefficients(n, l)[0])
    ratio = {}
    for k in (10.0, 100.0, 1000.0, 2000.0):
        omega, sigma, radial = hydrogen_sigma(n, l, k)
        ratio[k] = sigma / asymptote(l, omega, 1, amplitude)
        if k == 2000.0 and l > 0:
            channel_ratio = radial[l - 1] / radial[l + 1]
            assert abs(channel_ratio * 2 * l - 1) < 0.01
    limit = 2 * ratio[2000.0] - ratio[1000.0]
    low, high = hydrogen_sigma(n, l, 999.0), hydrogen_sigma(n, l, 1001.0)
    exponent = math.log(high[1] / low[1]) / math.log(high[0] / low[0])
    assert abs(limit - 1) < 1e-4
    assert abs(exponent + l + 3.5) < 0.01
    print(f"  {n}{LETTER[l]}: {ratio[10.0]:.4f}, {ratio[100.0]:.4f}, "
          f"{ratio[1000.0]:.5f}; {limit:.6f}; {exponent:.4f}")
    if l > 0:
        print(f"     R(l-1)/R(l+1) at k=2000: {channel_ratio:.5f}")

free_ratio = (hydrogen_dipole(1, 0, 1, 1000.0, final_charge=0)
              / hydrogen_dipole(1, 0, 1, 1000.0))
assert abs(free_ratio - 2) < 0.01
print(f"1s length amplitude, free wave / Coulomb wave, k=1000: "
      f"{free_ratio:.4f}")

# ---------- screened model atom ----------
Z, MU = 4, 0.2


def potential(r):
    return -(1 + (Z - 1) * np.exp(-MU * r)) / r


def potential_slope(r):
    decay = (Z - 1) * np.exp(-MU * r)
    return (1 + decay) / r**2 + MU * decay / r


def laguerre(count, order, x):
    previous, current = np.zeros_like(x), np.ones_like(x)
    for j in range(count):
        yield current
        following = ((2 * j + 1 + order - x) * current
                     - (j + order) * previous) / (j + 1)
        previous, current = current, following


def bound_orbital(n, l, size):
    """Energy and the function P_nl(r)/r^(l+1), from diagonalization."""
    beta = Z / n
    u, w = roots_genlaguerre(80, 2 * l)
    r = u / (2 * beta)
    poly = np.array(list(laguerre(size, 2 * l + 2, u)))
    lower = np.array(list(laguerre(size - 1, 2 * l + 3, u)))
    lower = np.vstack([np.zeros_like(u), lower])
    slope = (l + 1 - beta * r) * poly - 2 * beta * r * lower
    j = np.arange(size)
    norm = np.exp(0.5 * (gammaln(j + 1) - gammaln(j + 2 * l + 3)
                         + (2 * l + 3) * math.log(2 * beta)))
    scale = np.outer(norm, norm) / (2 * beta)**(2 * l + 1)
    local = 0.5 * l * (l + 1) + r**2 * potential(r)
    hamiltonian = 0.5 * (slope * w) @ slope.T + (poly * w * local) @ poly.T
    overlap = (poly * w * r**2) @ poly.T
    energies, vectors = eigh(hamiltonian * scale, overlap * scale)
    c = vectors[:, n - l - 1] * norm

    def reduced(r):
        r = np.asarray(r, dtype=float)
        total = np.zeros_like(r)
        for cj, row in zip(c, laguerre(size, 2 * l + 2, 2 * beta * r)):
            total = total + cj * row
        return total * np.exp(-beta * r)

    sign = np.sign(reduced(np.array([0.0]))[0])
    return energies[n - l - 1], lambda r: sign * reduced(r)


def continuum(k, lf, h, count):
    """Energy-normalized radial function on r = 0, h, 2h, ..."""
    r = h * np.arange(count)
    start, terms = 20, 40
    charge = [-(Z - 1) * (-MU)**j / math.factorial(j) for j in range(terms)]
    charge[0] -= 1
    p = [1.0]
    for m in range(1, terms):
        value = 2 * sum(charge[j] * p[m - 1 - j] for j in range(m))
        if m > 1:
            value -= k**2 * p[m - 2]
        p.append(value / (m * (m + 2 * lf + 1)))
    wave = np.zeros(count)
    first = r[:start + 1]
    wave[:start + 1] = (k * first)**(lf + 1) * np.polyval(p[::-1], first)
    outer = r[start - 1:]
    t = h**2 * (lf * (lf + 1) / outer**2 + 2 * potential(outer) - k**2)
    factor = 1 - t / 12
    a, b = wave[start - 1] * factor[0], wave[start] * factor[1]
    values = []
    for g in (2 + t / factor)[1:-1].tolist():
        a, b = b, g * b - a
        values.append(b)
    wave[start + 1:] = np.array(values) / factor[2:]
    # Amplitude far out, from the slowly varying local wave number q.
    end = r[-3]
    d = (wave[-5] - 8 * wave[-4] + 8 * wave[-2] - wave[-1]) / (12 * h)
    q = math.sqrt(k**2 - 2 * potential(end) - lf * (lf + 1) / end**2)
    dq = (lf * (lf + 1) / end**3 - potential_slope(end)) / q
    size2 = q * wave[-3]**2 + (d + dq * wave[-3] / (2 * q))**2 / q
    return wave * math.sqrt(2 / (math.pi * size2))


R_MAX, WINDOW = 40.0, 0.1


def model_amplitudes(l, energy, reduced, k, phase_step):
    """Length integral, acceleration integral / omega^2, and its inner part."""
    count = 2 * int(R_MAX * k / phase_step / 2) + 1
    h = R_MAX / (count - 1)
    r = h * np.arange(count)
    orbital = r**(l + 1) * reduced(r)
    force = np.zeros(count)
    force[1:] = potential_slope(r[1:])
    window = np.exp(-(r / WINDOW)**4)
    omega = k**2 / 2 - energy
    length, acceleration, inner = {}, {}, {}
    for lf in final_momenta(l):
        wave = continuum(k, lf, h, count)
        length[lf] = simpson(orbital * r * wave, dx=h)
        integrand = orbital * force * wave / omega**2
        acceleration[lf] = simpson(integrand, dx=h)
        inner[lf] = simpson(integrand * window, dx=h)
    return omega, length, acceleration, inner


print(f"Model atom: Z = {Z}, far charge 1, screening rate {MU} per bohr")
for n, l in [(2, 0), (2, 1), (3, 2)]:
    name = f"{n}{LETTER[l]}"
    energy, reduced = bound_orbital(n, l, 36)
    amplitude = reduced(np.array([0.0]))[0]
    smaller = bound_orbital(n, l, 28)[1](np.array([0.0]))[0]
    assert abs(smaller / amplitude - 1) < 1e-5
    tiny = 1e-4
    cusp = (reduced(np.array([tiny]))[0] / amplitude - 1) / tiny
    assert abs(cusp * (l + 1) / Z + 1) < 0.01

    _, length, acceleration, _ = model_amplitudes(l, energy, reduced, 10., .01)
    for lf in length:
        assert abs(length[lf] / acceleration[lf] - 1) < 1e-4

    ratio, sigma, photon = {}, {}, {}
    for k in (20.0, 25.0, 100.0, 200.0, 400.0):
        omega, _, acceleration, inner = model_amplitudes(
            l, energy, reduced, k, 0.05)
        photon[k] = omega
        sigma[k] = cross_section(l, omega, acceleration)
        ratio[k] = sigma[k] / asymptote(l, omega, Z, amplitude)
    inner_share = cross_section(l, omega, inner) / sigma[400.0]
    assert abs(inner_share - 1) < 1e-3
    limit = 2 * ratio[400.0] - ratio[200.0]
    assert abs(limit - 1) < 0.01

    def exponent(k1, k2):
        return (math.log(sigma[k2] / sigma[k1])
                / math.log(photon[k2] / photon[k1]))

    assert abs(exponent(200.0, 400.0) + l + 3.5) < 0.05
    near = np.linspace(0, WINDOW, 201)
    probability = simpson((near**(l + 1) * reduced(near))**2, x=near)
    print(f"{name}: E = {energy:.5f} hartree, "
          f"A = {amplitude:.5f} bohr^-{l + 1.5}")
    print(f"  k=20: omega = {photon[20.0]:.3f} hartree, sigma = "
          f"{sigma[20.0]:.4e} a0^2 = {sigma[20.0] * BARN_PER_A0SQ:.4e} barn")
    law = asymptote(l, photon[20.0], Z, amplitude)
    print(f"  k=20: asymptotic law = {law:.4e} a0^2")
    print(f"  ratio at k=20, 100, 200, 400: {ratio[20.0]:.4f}, "
          f"{ratio[100.0]:.4f}, {ratio[200.0]:.4f}, {ratio[400.0]:.4f}; "
          f"limit {limit:.4f}")
    print(f"  exponent k=20-25: {exponent(20.0, 25.0):.3f}; "
          f"k=200-400: {exponent(200.0, 400.0):.3f}")
    print(f"  probability inside {WINDOW} bohr: {probability:.3e}; "
          f"windowed / full sigma, k=400: {inner_share:.6f}")

# ---------- a jump in V' away from the nucleus ----------
# Hydrogen 3d orbital, free p wave; half of the force is removed beyond 5 bohr.
JUMP_RADIUS, REMOVED = 5.0, 0.5
amplitude = float(hydrogen_coefficients(3, 2)[0])
whole = np.linspace(0, 80, 80001)
outside = np.linspace(JUMP_RADIUS, 80, 75001)


def force_integral(r, k):
    integrand = amplitude * r**2 * np.exp(-r / 3) * spherical_jn(1, k * r)
    return simpson(integrand, dx=r[1] - r[0])


jump_ratio = {}
for k0 in (20.0, 80.0):
    largest = 0.0
    for k in k0 + np.linspace(0, math.pi / JUMP_RADIUS, 12):
        extra = REMOVED * force_integral(outside, k)
        largest = max(largest, abs(extra / force_integral(whole, k)))
    jump_ratio[k0] = largest
growth = jump_ratio[80.0] / jump_ratio[20.0]
assert 3.5 < growth < 4.5
print(f"Jump in V' at {JUMP_RADIUS} bohr, 3d to p, fraction {REMOVED} removed:")
print(f"  peak jump / nuclear amplitude near k=20: {jump_ratio[20.0]:.3f}, "
      f"near k=80: {jump_ratio[80.0]:.3f}")

print("finished without a failed check")
```

Running it gives:

```
1s oscillator strength: bound 0.56501, continuum 0.43500
Hydrogen, Z = 1; ratio = computed sigma / asymptotic law
orbital: ratio at k=10, 100, 1000; limit; exponent at k=1000
  1s: 0.7440, 0.9693, 0.99687; 0.999997; -3.4984
  2s: 0.7376, 0.9692, 0.99686; 0.999997; -3.4984
  2p: 0.7370, 0.9692, 0.99686; 0.999997; -4.4984
     R(l-1)/R(l+1) at k=2000: 0.50000
  3p: 0.7348, 0.9691, 0.99686; 0.999997; -4.4984
     R(l-1)/R(l+1) at k=2000: 0.50000
  3d: 0.7352, 0.9691, 0.99686; 0.999997; -5.4984
     R(l-1)/R(l+1) at k=2000: 0.25000
  4f: 0.7340, 0.9691, 0.99686; 0.999997; -6.4984
     R(l-1)/R(l+1) at k=2000: 0.16667
1s length amplitude, free wave / Coulomb wave, k=1000: 2.0031
Model atom: Z = 4, far charge 1, screening rate 0.2 per bohr
2s: E = -1.48105 hartree, A = 5.55176 bohr^-1.5
  k=20: omega = 201.481 hartree, sigma = 1.0181e-07 a0^2 = 2.8510e+00 barn
  k=20: asymptotic law = 1.8362e-07 a0^2
  ratio at k=20, 100, 200, 400: 0.5545, 0.8833, 0.9395, 0.9692; limit 0.9989
  exponent k=20-25: -3.248; k=200-400: -3.478
  probability inside 0.1 bohr: 5.570e-03; windowed / full sigma, k=400: 1.000006
2p: E = -1.46868 hartree, A = 6.37387 bohr^-2.5
  k=20: omega = 201.469 hartree, sigma = 9.9628e-10 a0^2 = 2.7899e-02 barn
  k=20: asymptotic law = 1.8024e-09 a0^2
  ratio at k=20, 100, 200, 400: 0.5528, 0.8832, 0.9394, 0.9692; limit 0.9989
  exponent k=20-25: -4.245; k=200-400: -4.478
  probability inside 0.1 bohr: 5.833e-05; windowed / full sigma, k=400: 1.000015
3d: E = -0.42357 hartree, A = 0.99838 bohr^-3.5
  k=20: omega = 200.424 hartree, sigma = 8.2529e-13 a0^2 = 2.3111e-05 barn
  k=20: asymptotic law = 1.5058e-12 a0^2
  ratio at k=20, 100, 200, 400: 0.5481, 0.8829, 0.9394, 0.9691; limit 0.9989
  exponent k=20-25: -5.239; k=200-400: -5.477
  probability inside 0.1 bohr: 1.128e-08; windowed / full sigma, k=400: 1.000034
Jump in V' at 5.0 bohr, 3d to p, fraction 0.5 removed:
  peak jump / nuclear amplitude near k=20: 4.796, near k=80: 18.912
finished without a failed check
```
